# Slater integrals and multiplet errors from silicon pseudo-orbitals: verification in Python

```python
"""Slater integrals of silicon from all-electron (AE) and pseudo (PS) orbitals.

Result under test, for radial orbitals u = r R with integral u^2 dr = 1:
  R^k[rho] = double integral rho(r) rho(r') r_<^k / r_>^(k+1)   (atomic units)
  G1 = R^1[u_s u_p],  F2 = R^2[u_p^2]
  sp : E(1P)-E(3P) = 2 G1/3
  p^2: E(1D)-E(3P) = 6 F2/25,  E(1S)-E(3P) = 3 F2/5
  PS error: R^k[PS]-R^k[AE] = 2 A dM + dR_in, where M is the r^k moment of
  rho inside the core radius rc, A the integral of rho r^(-k-1) outside rc,
  and R_in the part of R^k with both electrons inside rc.
Orbitals: nonrelativistic spherical spin-restricted LDA (Slater + VWN).
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi
from pyscf import ao2mo, dft, gto

EV = constants.physical_constants["Hartree energy in eV"][0]
Z = 14

# ---- Legendre-Lobatto grid, mapped from x in (-1,1) to r in (0,RMAX) ----
N, SCALE, RMAX = 150, 1.0, 40.0
ALPHA = 2 * SCALE / RMAX
C = np.sqrt((2 + ALPHA) * SCALE)
x_nodes = np.sort(roots_jacobi(N - 1, 1, 1)[0])
P = eval_legendre(N, x_nodes)
r_nodes = SCALE * (1 + x_nodes) / (1 - x_nodes + ALPHA)
jac = (r_nodes + SCALE) ** 2 / C**2            # dr/dx
dx = x_nodes[:, None] - x_nodes[None, :]
np.fill_diagonal(dx, 1.0)
KIN = 1 / dx**2
np.fill_diagonal(KIN, N * (N + 1) / (6 * (1 - x_nodes**2)))
KIN = KIN / jac[:, None] / jac[None, :]        # operator -1/2 d^2/dr^2
lobatto_w = 2 / (N * (N + 1) * P**2)
vander = legendre.legvander(x_nodes, N - 1)


def lowest(potential, l, count):
    h = KIN + np.diag(potential + l * (l + 1) / (2 * r_nodes**2))
    e, a = eigh(h, subset_by_index=[0, count - 1])
    u = a * (P * np.sqrt(N * (N + 1) / 2) / np.sqrt(jac))[:, None]
    return e, u


def solve_atom(occ_s, occ_p):
    """Self-consistent LDA atom; returns potential, energies, orbitals."""
    v = -(3 + (Z - 3) * np.exp(-2 * r_nodes)) / r_nodes
    old, change = np.zeros(5), 1.0
    charge = sum(occ_s) + sum(occ_p)
    for _ in range(250):
        es, us = lowest(v, 0, 3)
        ep, up = lowest(v, 1, 2)
        new = np.concatenate([es, ep])
        change, old = np.max(np.abs(new - old)), new
        if change < 1e-7:
            break
        rho = us**2 @ np.array(occ_s) + up**2 @ np.array(occ_p)
        source = 0.5 * rho / r_nodes * np.sqrt(jac) / P
        w = np.linalg.solve(KIN, source) * P / np.sqrt(jac)
        hartree = w / r_nodes + charge / RMAX
        dens = np.maximum(rho / (4 * np.pi * r_nodes**2), 1e-30)
        vxc = dft.libxc.eval_xc("lda,vwn", dens, spin=0, deriv=1)[1][0]
        v = 0.6 * v + 0.4 * (-Z / r_nodes + hartree + np.ravel(vxc))
    assert change < 1e-7, "atom not converged"
    return v, es, us, ep, up


def expansion(u):
    """Legendre coefficients of C u/(r+SCALE), outer lobe made positive."""
    f = C * u / (r_nodes + SCALE)
    coef = (np.arange(N) + 0.5) * (vander.T @ (lobatto_w * f))
    return coef * np.sign(ae_value(coef, 3.0))


def x_of(r):
    return ((1 + ALPHA) * r - SCALE) / (r + SCALE)


def ae_value(coef, r):
    return (r + SCALE) / C * legendre.legval(x_of(r), coef)


gx, gw = np.polynomial.legendre.leggauss(100)
gx, gw = (gx + 1) / 2, gw / 2                  # Gauss rule on (0,1)


def integral(f, b):
    return b * np.sum(gw * f(b * gx))


def outer_node(coef):
    r = np.linspace(0.05, 6, 1200)
    u = ae_value(coef, r)
    i = np.where(u[:-1] * u[1:] < 0)[0][-1]
    return brentq(lambda q: ae_value(coef, q), r[i], r[i + 1])


def pseudize(coef, l, rc, energy, v):
    """Nodeless norm-conserving orbital; also checks its own potential."""
    f0 = legendre.legval(x_of(rc), coef)
    f1 = legendre.legval(x_of(rc), legendre.legder(coef))
    f2 = legendre.legval(x_of(rc), legendre.legder(coef, 2))
    u0 = (rc + SCALE) / C * f0
    u1 = f0 / C + C * f1 / (rc + SCALE)
    u2 = C**3 * f2 / (rc + SCALE) ** 3
    q1 = u1 / u0 - (l + 1) / rc
    q2 = u2 / u0 - (u1 / u0) ** 2 + (l + 1) / rc**2
    b0 = np.log(u0) - (l + 1) * np.log(rc)
    b1 = rc * q1 / 2
    b2 = (rc**2 * q2 - 2 * b1) / 8

    def inside(r, a):
        s = np.minimum(r / rc, 1.0) ** 2 - 1
        return r ** (l + 1) * np.exp(b0 + b1 * s + b2 * s**2 - a * s**3)

    norm = integral(lambda r: ae_value(coef, r) ** 2, rc)
    a = brentq(lambda t: integral(lambda r: inside(r, t) ** 2, rc) - norm,
               -30, 30, xtol=1e-13)
    # potential whose ground state should be the pseudo-orbital
    s = (r_nodes / rc) ** 2 - 1
    d1 = b1 + 2 * b2 * s - 3 * a * s**2
    d2 = 2 * b2 - 6 * a * s
    p1 = d1 * 2 * r_nodes / rc**2
    p2 = d2 * 4 * r_nodes**2 / rc**4 + d1 * 2 / rc**2
    v_in = energy + 0.5 * (p2 + p1**2 + 2 * (l + 1) * d1 * 2 / rc**2)
    ground = lowest(np.where(r_nodes < rc, v_in, v), l, 1)[0][0]
    # the kink of the potential at rc limits the accuracy of the grid
    assert abs(ground - energy) < 5e-4, (ground, energy)
    return lambda r: np.where(r < rc, inside(r, a), ae_value(coef, r))


PER_RC = 500


def radial_grid(rc):
    s = np.arange(0, int(PER_RC * np.sqrt(38 / rc))) / PER_RC
    return s, rc * s**2


def slater(k, density, rc):
    """R^k by cumulative integration; rc is a grid node."""
    s, r = radial_grid(rc)
    rho = density(r)
    jacobian = 2 * rc * s
    moment = CubicSpline(s, rho * r**k * jacobian).antiderivative()(s)
    g = np.zeros_like(r)
    g[1:] = 2 * rho[1:] * moment[1:] / r[1:] ** (k + 1) * jacobian[1:]
    return float(CubicSpline(s, g).integrate(s[0], s[-1]))


def outside_field(k, density, rc):
    s, r = radial_grid(rc)
    s, r = s[PER_RC:], r[PER_RC:]
    g = density(r) / r ** (k + 1) * 2 * rc * s
    return float(CubicSpline(s, g).integrate(s[0], s[-1]))


def inner_part(k, density, rc):
    """Both electrons inside rc, two-dimensional Gauss rule with r' = r y."""
    r = rc * gx
    table = density(r[:, None] * gx[None, :])
    return 2 * rc * np.sum(gw * density(r) * (table @ (gw * gx**k)))


# ---- independent Gaussian-basis check on Si2+ 3s^2 ----
raw = gto.basis.load("ccpvqz", "Si")
basis = []
for l in (0, 1):
    exps = {row[0] for shell in raw if shell[0] == l for row in shell[1:]}
    basis += [[l, [e, 1.0]] for e in sorted(exps, reverse=True)]
mol = gto.M(atom="Si 0 0 0", charge=2, basis={"Si": basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mf.kernel()
assert mf.converged
eri = ao2mo.kernel(mol, mf.mo_coeff[:, 5:9], compact=False).reshape([4] * 4)
pair = eri.transpose(0, 2, 1, 3).reshape(16, 16)   # <ij|1/r12|kl>
pp = [4 * i + j for i in (1, 2, 3) for j in (1, 2, 3)]
sp = [i for i in (1, 2, 3)] + [4 * i for i in (1, 2, 3)]
e_pp = np.linalg.eigvalsh(pair[np.ix_(pp, pp)])
e_sp = np.linalg.eigvalsh(pair[np.ix_(sp, sp)])
gauss_dp = e_pp[3:8].mean() - e_pp[:3].mean()
gauss_sp_pp = e_pp[8] - e_pp[:3].mean()
gauss_st = e_sp[3:].mean() - e_sp[:3].mean()
assert np.ptp(e_pp[:3]) < 1e-4 and np.ptp(e_pp[3:8]) < 1e-4
ratio = (gauss_sp_pp - gauss_dp) / gauss_dp
assert abs(ratio - 1.5) < 1e-3

v, es, us, ep, up = solve_atom([2, 2, 2], [6, 0])
cs, cp = expansion(us[:, 2]), expansion(up[:, 1])
G_test = slater(1, lambda r: ae_value(cs, r) * ae_value(cp, r), 1.8)
F_test = slater(2, lambda r: ae_value(cp, r) ** 2, 1.8)
# tolerances allow for the finite Gaussian basis
assert abs(es[2] - mf.mo_energy[5]) < 1e-3
assert abs(ep[1] - mf.mo_energy[6]) < 2e-3
assert abs(2 * G_test / 3 / gauss_st - 1) < 5e-3
assert abs(6 * F_test / 25 / gauss_dp - 1) < 5e-3
assert abs(3 * F_test / 5 / gauss_sp_pp - 1) < 5e-3
print("Check on Si2+ 3s^2 orbitals: radial formula | Gaussian diagonalization")
print(f" sp  1P-3P: {2*G_test/3*EV:.4f} | {gauss_st*EV:.4f} eV")
print(f" p^2 1D-3P: {6*F_test/25*EV:.4f} | {gauss_dp*EV:.4f} eV")
print(f" p^2 1S-3P: {3*F_test/5*EV:.4f} | {gauss_sp_pp*EV:.4f} eV")
print(f" interval ratio (1S-1D)/(1D-3P) = {ratio:.5f}")

cases = [
    ("Si2+ 3s3p", "G1", 1, [2, 2, 1], [6, 1], [("1P-3P", 2 / 3)]),
    ("Si 3s2 3p2", "F2", 2, [2, 2, 2], [6, 2],
     [("1D-3P", 6 / 25), ("1S-3P", 3 / 5)]),
]
for title, name, k, occ_s, occ_p, splittings in cases:
    v, es, us, ep, up = solve_atom(occ_s, occ_p)
    cs, cp = expansion(us[:, 2]), expansion(up[:, 1])
    print(f"{title}: e(3s) = {es[2]*EV:.3f} eV, e(3p) = {ep[1]*EV:.3f} eV")
    nodes = []
    for label, coef in (("3s", cs), ("3p", cp)):
        node = outer_node(coef)
        nodes.append(node)
        lobe = integral(lambda r: ae_value(coef, r) ** 2, node)
        print(f" {label} outermost node {node:.3f} bohr,"
              f" norm inside it {lobe:.4f}")

    def density_of(s_orb, p_orb):
        if name == "G1":
            return lambda r: s_orb(r) * p_orb(r)
        return lambda r: p_orb(r) ** 2

    rho_ae = density_of(lambda r: ae_value(cs, r), lambda r: ae_value(cp, r))
    ref = slater(k, rho_ae, 1.8)
    print(f" AE {name} = {ref*EV:.4f} eV; " + ", ".join(
        f"{t} = {f*ref*EV:.4f} eV" for t, f in splittings))
    for rc in (1.4, 1.8, 2.2):
        assert rc > max(nodes)
        ps_s = pseudize(cs, 0, rc, es[2], v)
        ps_p = pseudize(cp, 1, rc, ep[1], v)
        rho_ps = density_of(ps_s, ps_p)
        value = slater(k, rho_ps, rc)
        error = value - slater(k, rho_ae, rc)
        m_ae = integral(lambda r: rho_ae(r) * r**k, rc)
        m_ps = integral(lambda r: rho_ps(r) * r**k, rc)
        field = outside_field(k, rho_ae, rc)
        outer_term = 2 * field * (m_ps - m_ae)
        inner_term = inner_part(k, rho_ps, rc) - inner_part(k, rho_ae, rc)
        assert abs(error - outer_term - inner_term) < 1e-6

        def shape(r):
            return r ** (k + 2) * (1 - np.minimum(r / rc, 1.0) ** 2) ** 2

        amount = (m_ae - m_ps) / integral(lambda r: shape(r) * r**k, rc)

        def rho_fix(r):
            return rho_ps(r) + amount * shape(r)

        fixed_error = slater(k, rho_fix, rc) - ref
        fixed_inner = inner_part(k, rho_fix, rc) - inner_part(k, rho_ae, rc)
        assert abs(fixed_error - fixed_inner) < 1e-6

        print(f" rc = {rc:.1f} bohr: PS {name} = {value*EV:.4f} eV,"
              f" error {error*EV:+.4f} eV ({100*error/ref:+.2f} %)")
        print(f"  M{k}: AE {m_ae:.5f}, PS {m_ps:.5f} bohr^{k};"
              f" A{k} = {field:.5f} bohr^-{k+1}")
        print(f"  outer-field term {outer_term*EV:+.4f} eV,"
              f" inner term {inner_term*EV:+.4f} eV")
        print("  PS splittings: " + ", ".join(
            f"{t} {f*value*EV:.4f} eV (error {f*error*EV:+.4f} eV)"
            for t, f in splittings))
        print(f"  moment restored: {name} error {fixed_error*EV:+.4f} eV"
              f" ({100*fixed_error/ref:+.2f} %)")

print("all good")
```

It prints:

```
Check on Si2+ 3s^2 orbitals: radial formula | Gaussian diagonalization
 sp  1P-3P: 5.1960 | 5.1904 eV
 p^2 1D-3P: 1.3587 | 1.3559 eV
 p^2 1S-3P: 3.3967 | 3.3898 eV
 interval ratio (1S-1D)/(1D-3P) = 1.50000
Si2+ 3s3p: e(3s) = -29.269 eV, e(3p) = -21.275 eV
 3s outermost node 0.718 bohr, norm inside it 0.0459
 3p outermost node 0.706 bohr, norm inside it 0.0382
 AE G1 = 7.8413 eV; 1P-3P = 5.2275 eV
 rc = 1.4 bohr: PS G1 = 8.1194 eV, error +0.2780 eV (+3.55 %)
  M1: AE 0.17945, PS 0.19900 bohr^1; A1 = 0.18962 bohr^-2
  outer-field term +0.2018 eV, inner term +0.0763 eV
  PS splittings: 1P-3P 5.4129 eV (error +0.1854 eV)
  moment restored: G1 error -0.0557 eV (-0.71 %)
 rc = 1.8 bohr: PS G1 = 8.1185 eV, error +0.2772 eV (+3.54 %)
  M1: AE 0.52339, PS 0.54276 bohr^1; A1 = 0.10540 bohr^-2
  outer-field term +0.1111 eV, inner term +0.1661 eV
  PS splittings: 1P-3P 5.4124 eV (error +0.1848 eV)
  moment restored: G1 error -0.0239 eV (-0.31 %)
 rc = 2.2 bohr: PS G1 = 8.0345 eV, error +0.1931 eV (+2.46 %)
  M1: AE 0.94839, PS 0.95784 bohr^1; A1 = 0.05127 bohr^-2
  outer-field term +0.0264 eV, inner term +0.1668 eV
  PS splittings: 1P-3P 5.3563 eV (error +0.1288 eV)
  moment restored: G1 error +0.0642 eV (+0.82 %)
Si 3s2 3p2: e(3s) = -10.834 eV, e(3p) = -4.171 eV
 3s outermost node 0.724 bohr, norm inside it 0.0365
 3p outermost node 0.718 bohr, norm inside it 0.0234
 AE F2 = 4.3631 eV; 1D-3P = 1.0471 eV, 1S-3P = 2.6179 eV
 rc = 1.4 bohr: PS F2 = 4.4335 eV, error +0.0704 eV (+1.61 %)
  M2: AE 0.09828, PS 0.11180 bohr^2; A2 = 0.07246 bohr^-3
  outer-field term +0.0533 eV, inner term +0.0171 eV
  PS splittings: 1D-3P 1.0640 eV (error +0.0169 eV), 1S-3P 2.6601 eV (error +0.0423 eV)
  moment restored: F2 error -0.0168 eV (-0.38 %)
 rc = 1.8 bohr: PS F2 = 4.4522 eV, error +0.0892 eV (+2.04 %)
  M2: AE 0.41422, PS 0.43170 bohr^2; A2 = 0.04282 bohr^-3
  outer-field term +0.0407 eV, inner term +0.0484 eV
  PS splittings: 1D-3P 1.0685 eV (error +0.0214 eV), 1S-3P 2.6713 eV (error +0.0535 eV)
  moment restored: F2 error -0.0058 eV (-0.13 %)
 rc = 2.2 bohr: PS F2 = 4.4444 eV, error +0.0814 eV (+1.86 %)
  M2: AE 1.02002, PS 1.03479 bohr^2; A2 = 0.02369 bohr^-3
  outer-field term +0.0190 eV, inner term +0.0623 eV
  PS splittings: 1D-3P 1.0667 eV (error +0.0195 eV), 1S-3P 2.6667 eV (error +0.0488 eV)
  moment restored: F2 error +0.0167 eV (+0.38 %)
all good
```
